# Spin-Disorder Resistivity of Cobalt from Its Thermal Magnetization Loss: verification in Python

```python
"""
Result under test: for weak scattering from static, uncorrelated moments of
fixed length, rho_spin(T)/rho_para = 1 - m**2, with m = M(T)/M(0).
For a small magnetization loss delta = 1 - m this is 2*delta - delta**2.

Symbols: h = mean-field energy / thermal energy for a classical unit spin,
fitted to the given m, not derived from a Curie temperature;
q = momentum transfer / hbar; n = thermal spin-wave occupation;
x = spin-wave energy / thermal energy; D = spin-wave stiffness;
a = bcc lattice constant; kF = radius of a model spherical Fermi surface.
The iron inputs are rough. The two spherical Fermi surfaces are
examples and do not represent iron's real bands. Their results depend
strongly on the chosen radius, and larger spheres can give more than the
uncorrelated value, so they fix neither the size nor the sign of the
correction for iron.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta

rng = np.random.default_rng(12)
PAULI = np.array([[[0, 1], [1, 0]],
                  [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)


def field_for_magnetization(m):
    return brentq(lambda h: 1 / np.tanh(h) - 1 / h - m, 1e-3, 1e4)


def random_spins(h, configurations=4000, sites=64):
    """Independent classical unit spins with Boltzmann weight exp(h*cos)."""
    u = rng.random((configurations, sites))
    if h == 0:
        c = 2 * u - 1
    else:
        c = 1 + np.log(u + (1 - u) * np.exp(-2 * h)) / h
    c = np.clip(c, -1, 1)
    s = np.sqrt(1 - c**2)
    phi = 2 * np.pi * rng.random(c.shape)
    return np.stack((s * np.cos(phi), s * np.sin(phi), c), axis=-1)


def golden_rule_rates(spins):
    """Plain and momentum-weighted rates for each incoming electron spin."""
    sites = spins.shape[1]
    potential = np.einsum('cix,xab->ciab', spins, PAULI)
    matrix = np.fft.fft(potential, axis=1) / sites
    power = np.mean(np.sum(abs(matrix)**2, axis=2), axis=0)
    angle = 2 * np.pi * np.arange(sites) / sites
    plain = power[1:].sum(axis=0)
    weighted = ((1 - np.cos(angle))[:, None] * power).sum(axis=0)
    return plain, weighted


# Explicit golden-rule sums against the disorder law, for both electron spins.
para_plain, para_weighted = golden_rule_rates(random_spins(0))
sampled = {}
for m_test in (0.983, 0.6):
    h_test = field_for_magnetization(m_test)
    plain, weighted = golden_rule_rates(random_spins(h_test))
    sampled[m_test] = np.mean(plain / para_plain)
    # Two percent covers the statistical error of the finite spin sample.
    assert np.allclose(plain / para_plain, 1 - m_test**2, rtol=0.02)
    assert np.allclose(weighted / para_weighted, 1 - m_test**2, rtol=0.02)

# A smooth cone: same mean-square deviation, all at one small wave number.
# This tests only the momentum weight of that wave number. A perfect cone is
# periodic, so it has Bloch states and gives no steady resistance.
m_cone = 0.983
cone_angle = 2 * np.pi * 2 / 64
site = np.arange(64)
tilt = np.sqrt(1 - m_cone**2)
cone = np.stack((tilt * np.cos(cone_angle * site),
                 tilt * np.sin(cone_angle * site),
                 np.full(64, m_cone)), axis=-1)[None, :, :]
cone_plain, cone_weighted = golden_rule_rates(cone)
assert np.allclose(cone_plain, 1 - m_cone**2, rtol=1e-10)
assert np.allclose(cone_weighted / cone_plain,
                   1 - np.cos(cone_angle), rtol=1e-9)

# Equal shrinking of every moment leaves no disorder scattering.
shrunk = np.zeros((1, 64, 3))
shrunk[:, :, 2] = m_cone
assert np.max(golden_rule_rates(shrunk)[0]) < 1e-20

# Cobalt estimate and its two parts in the classical mean-field distribution.
loss_co = 0.017
m_co = 1 - loss_co
fraction_co = 1 - m_co**2
h_co = field_for_magnetization(m_co)
transverse_co = 2 * m_co / h_co
longitudinal_co = fraction_co - transverse_co
norm = quad(lambda c: np.exp(h_co * (c - 1)), -1, 1,
            points=[0.8], epsabs=1e-13)[0]
transverse_quad = quad(lambda c: (1 - c*c) * np.exp(h_co * (c - 1)),
                       -1, 1, points=[0.8], epsabs=1e-13)[0] / norm
longitudinal_quad = quad(lambda c: (c-m_co)**2 * np.exp(h_co * (c - 1)),
                         -1, 1, points=[0.8], epsabs=1e-13)[0] / norm
assert np.isclose(transverse_quad, transverse_co, rtol=1e-6)
assert np.isclose(longitudinal_quad, longitudinal_co, rtol=1e-4)
assert abs(100 * fraction_co - 3.4) < 0.05

# Rough iron inputs, in nm, meV, K and micro-ohm cm.
temperature = 300.0
lattice = 0.287
stiffness = 2.8
moment = 2.2
spin_length = moment / 2
loss_fe = 0.02
rho_para = 80.0
rho_total = 10.0
thermal_energy = boltzmann * temperature / charge * 1000
fraction_fe = 1 - (1 - loss_fe)**2
rho_spin = rho_para * fraction_fe


def reduced_energy(qx, qy, qz, energy_kT):
    gamma = (np.cos(qx * lattice / 2) * np.cos(qy * lattice / 2)
             * np.cos(qz * lattice / 2))
    return 8 * stiffness / lattice**2 * (1 - gamma) / energy_kT


def gauss(low, high, number):
    node, weight = np.polynomial.legendre.leggauss(number)
    return (low + (high-low) * (node+1) / 2, weight * (high-low) / 2)


def zone_occupation(energy_kT, number=80):
    q, w = gauss(0, 2 * np.pi / lattice, number)
    w = w / w.sum()
    x = reduced_energy(q[:, None, None], q[None, :, None],
                       q[None, None, :], energy_kT)
    return np.einsum('i,j,k,ijk->', w, w, w, 1 / np.expm1(x))


mean_n = zone_occupation(thermal_energy)
assert np.isclose(mean_n, zone_occupation(thermal_energy, 110), rtol=0.005)
magnon_loss = mean_n / spin_length

# Low-temperature lattice sum against the long-wavelength Bloch result.
cold_kT = thermal_energy / 10
bloch_n = (lattice**3 / 2 * zeta(1.5)
           * (cold_kT / (4 * np.pi * stiffness))**1.5)
# Two percent allows for lattice dispersion beyond the quadratic term.
assert np.isclose(zone_occupation(cold_kT, 110), bloch_n, rtol=0.02)


def fermi_radius(electrons_per_atom):
    return (3 * np.pi**2 * electrons_per_atom / (lattice**3 / 2))**(1/3)


def transport_averages(kF):
    """Momentum-weighted averages of n and x*n*(n+1) on a Fermi sphere."""
    q, wq = gauss(0, 2 * kF, 80)
    c, wc = gauss(0, 1, 60)
    phi, wp = gauss(0, np.pi / 2, 60)
    wp = wp / wp.sum()
    q3 = q[:, None, None]
    c3 = c[None, :, None]
    p3 = phi[None, None, :]
    s3 = np.sqrt(1 - c3**2)
    x = reduced_energy(q3*s3*np.cos(p3), q3*s3*np.sin(p3),
                       q3*c3, thermal_energy)
    n = 1 / np.expm1(x)
    radial = wq * q**3 / (4 * kF**4)
    return tuple(np.einsum('i,j,k,ijk->', radial, wc, wp, g)
                 for g in (n, x * n * (n + 1)))


# Independent check: random pairs of initial and final Fermi-sphere states.
kF_one = fermi_radius(1.0)
start = rng.normal(size=(1000000, 3))
finish = rng.normal(size=(1000000, 3))
start /= np.linalg.norm(start, axis=1)[:, None]
finish /= np.linalg.norm(finish, axis=1)[:, None]
transfer = kF_one * (finish - start)
x_pair = reduced_energy(*transfer.T, thermal_energy)
n_pair = 1 / np.expm1(x_pair)
angle_weight = 1 - np.sum(start * finish, axis=1)
pair_averages = (np.mean(angle_weight * n_pair),
                 np.mean(angle_weight * x_pair * n_pair * (n_pair + 1)))
# Four percent covers the random-pair sampling error.
assert np.allclose(pair_averages, transport_averages(kF_one), rtol=0.04)

# Electron phase space for absorption and emission of one spin wave.
def fermi(y):
    return 1 / (np.exp(y) + 1)


for x_test in (0.5, 1.5, 4.0):
    absorb = quad(lambda y: fermi(y) * (1-fermi(y+x_test)), -45, 45)[0]
    emit = quad(lambda y: fermi(y) * (1-fermi(y-x_test)), -45, 45)[0]
    n_test = 1 / np.expm1(x_test)
    assert np.isclose(absorb, x_test / (1-np.exp(-x_test)), rtol=1e-7)
    assert np.isclose(n_test*absorb, (n_test+1)*emit, rtol=1e-7)
    assert np.isclose(n_test*absorb, x_test*n_test*(n_test+1), rtol=1e-7)

quantum_factor = spin_length / (spin_length + 1)
sizing = []
for electrons in (0.5, 1.0):
    kF = fermi_radius(electrons)
    elastic, inelastic = transport_averages(kF)
    elastic_factor = elastic / mean_n
    inelastic_factor = inelastic / mean_n
    corrected = rho_spin * inelastic_factor * quantum_factor
    assert elastic_factor < 1 and inelastic_factor < 1
    sizing.append((electrons, kF, elastic_factor,
                   inelastic_factor, corrected))

print("COBALT: supplied loss, uncorrelated static model")
print(f"Magnetization loss: {100*loss_co:.1f} percent")
print(f"Reduced magnetization m: {m_co:.3f}")
print(f"m squared: {m_co**2:.6f}")
print(f"Leading estimate 2*delta: {200*loss_co:.2f} percent")
print(f"Spin-disorder fraction 1-m^2: {100*fraction_co:.2f} percent")
print(f"Sampled golden-rule fraction: {100*sampled[0.983]:.2f} percent")
print(f"Mean-field ratio h: {h_co:.2f}")
print(f"Transverse part: {100*transverse_co:.3f} percent")
print(f"Longitudinal part: {100*longitudinal_co:.3f} percent")
print(f"Equivalent single tilt: {np.degrees(np.arccos(m_co)):.1f} degrees")
print("CONE: same m as cobalt, long wavelength")
print(f"Turn per site: {np.degrees(cone_angle):.2f} degrees")
print(f"Momentum weight of this wave number: {np.mean(cone_weighted/cone_plain):.4f}")
print("IRON: rough inputs")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal_energy:.2f} meV")
print(f"Magnetization loss: {100*loss_fe:.1f} percent")
print(f"Paramagnetic spin part: {rho_para:.0f} micro-ohm cm")
print(f"Total resistivity: {rho_total:.0f} micro-ohm cm")
print(f"Atomic moment: {moment:.1f} Bohr magnetons")
print(f"Lattice constant: {lattice:.3f} nm")
print(f"Spin-wave stiffness: {stiffness:.1f} meV nm^2")
print("IRON: uncorrelated static result")
print(f"Spin-disorder fraction: {100*fraction_fe:.2f} percent")
print(f"Spin-disorder resistivity: {rho_spin:.2f} micro-ohm cm")
print(f"Share of total: {100*rho_spin/rho_total:.0f} percent")
print("IRON: neglected effects, two example Fermi spheres")
print(f"Zone-average occupation n: {mean_n:.4f}")
print(f"Computed spin-wave loss: {100*magnon_loss:.2f} percent")
print(f"Quantum spin factor S/(S+1): {quantum_factor:.3f}")
for electrons, kF, elastic, inelastic, corrected in sizing:
    print(f"Model with {electrons:.1f} electron per atom:")
    print(f"  Fermi radius: {kF:.2f} nm^-1")
    print(f"  Correlation factor, elastic: {elastic:.3f}")
    print(f"  Factor with energy exchange: {inelastic:.3f}")
    print(f"  Corrected spin part: {corrected:.2f} micro-ohm cm")
print("verified")
```

It prints:

```
COBALT: supplied loss, uncorrelated static model
Magnetization loss: 1.7 percent
Reduced magnetization m: 0.983
m squared: 0.966289
Leading estimate 2*delta: 3.40 percent
Spin-disorder fraction 1-m^2: 3.37 percent
Sampled golden-rule fraction: 3.37 percent
Mean-field ratio h: 58.82
Transverse part: 3.342 percent
Longitudinal part: 0.029 percent
Equivalent single tilt: 10.6 degrees
CONE: same m as cobalt, long wavelength
Turn per site: 11.25 degrees
Momentum weight of this wave number: 0.0192
IRON: rough inputs
Temperature: 300 K
Thermal energy: 25.85 meV
Magnetization loss: 2.0 percent
Paramagnetic spin part: 80 micro-ohm cm
Total resistivity: 10 micro-ohm cm
Atomic moment: 2.2 Bohr magnetons
Lattice constant: 0.287 nm
Spin-wave stiffness: 2.8 meV nm^2
IRON: uncorrelated static result
Spin-disorder fraction: 3.96 percent
Spin-disorder resistivity: 3.17 micro-ohm cm
Share of total: 32 percent
IRON: neglected effects, two example Fermi spheres
Zone-average occupation n: 0.0208
Computed spin-wave loss: 1.89 percent
Quantum spin factor S/(S+1): 0.524
Model with 0.5 electron per atom:
  Fermi radius: 10.78 nm^-1
  Correlation factor, elastic: 0.074
  Factor with energy exchange: 0.171
  Corrected spin part: 0.28 micro-ohm cm
Model with 1.0 electron per atom:
  Fermi radius: 13.58 nm^-1
  Correlation factor, elastic: 0.104
  Factor with energy exchange: 0.334
  Corrected spin part: 0.55 micro-ohm cm
verified
```
